# Surface Temperature of a Uniformly Heated Disk on a Half-Space, part 2

A disk of radius \(a\) on the surface \(z=0\) of a thick solid \(z>0\) receives the total power \(P\) as a uniform flux \(q=P/(\pi a^2)\). The rest of the surface is insulated. The question is when a rim reading can be converted to the peak temperature. \(T\) is the rise above the base temperature, \(k\) the conductivity and \(r\) the distance from the disk's centre; \(\nabla_{\!\parallel}^2\) acts in the surface plane. The formulas hold in any coherent units.

The first half found, for a power \(p\) entering at one surface point, the rise at distance \(\rho\),
\[
T=\frac{p}{2\pi k\rho}.
\]
For the disk, with \(s\) the distance from the observation point to the element \(dS\),
\[
T=\frac{q}{2\pi k}\iint_{\rm disk}\frac{dS}{s}.
\]
In the chord method, \(dS=s\,ds\,d\varphi\) cancels the \(1/s\), leaving
\[
T=\frac{q}{2\pi k}\int L(\varphi)\,d\varphi ,
\]
where \(L(\varphi)\) is the heated length along direction \(\varphi\). The centre rise is \(qa/k\), the edge rise \(2qa/(\pi k)\), their edge-to-centre ratio \(2/\pi\), and the mean rise \(8qa/(3\pi k)\).

The plane integral is
\[
\int_0^\infty\frac{z\,s\,ds}{(s^2+z^2)^{3/2}}
=\left[-\frac{z}{\sqrt{s^2+z^2}}\right]_0^\infty=1 .
\]
The edge law, for \(\delta\ll a\) and with upper signs for the inside, is
\[
T(a\mp\delta)-T(a)\simeq\pm\frac{q\delta}{\pi k}\left(\ln\frac{8a}{\delta}-1\right).
\]

For a crystal with its c axis normal to the surface, \(k_z\) is the conductivity along the axis and \(k_r\) that in the surface plane. The stretched depth \(Z=z\sqrt{k_r/k_z}\) restores the isotropic problem, with
\[
k\to k_{\rm eff}=\sqrt{k_rk_z}.
\]

The example is a thin metal disk of radius 500 nm dissipating 0.50 mW on rutile TiO2, 500000 nm thick, at a base temperature of 300 K. The rough conductivities are 10 W/(m K) along c and 7 W/(m K) across it, so \(k_{\rm eff}\) is 8.367 W/(m K). With uniform flux, the centre rise is 38.0 K and the edge rise 24.2 K. Computed values marked "k as 1/T" instead let both conductivities vary as the inverse absolute temperature.

### Spreading in the metal film

The heat may be generated uniformly in the metal and still enter the crystal non-uniformly, because the film carries heat from the centre towards the rim. For a film of conductivity \(k_f\) and thickness \(d\), thin enough to have one temperature through its thickness, energy balance on an area element gives the flux into the crystal:
\[
q_{\rm in}=q+k_fd\,\nabla_{\!\parallel}^2T .
\]
No heat leaves through the film's side. At the temperature maximum the Laplacian is negative, so less heat enters there. Measuring lengths in \(a\) and rises in \(qa/k_{\rm eff}\) leaves one number,
\[
S=\frac{k_fd}{k_{\rm eff}a}.
\]
For a film of 20 nm with a rough conductivity of 30 W/(m K),
\[
S=\frac{30\times20}{8.367\times500}=0.143 .
\]
A finite-volume solution with this film, constant crystal conductivity and no thermal resistance at the interface gives a centre rise of 35.6 K and an edge rise of 26.8 K, with a ratio of 0.754. The edge value still depends on the grid, because the flux into the crystal diverges at the rim of the film. In the limit of fine spacing the edge rise is 27.1 K and the ratio 0.762, while the centre rise stays at 35.6 K. Although \(S\) is well below 1, the ratio has risen by about 20 % relative to \(2/\pi\). Multiplying the rim reading by \(\pi/2\) would overestimate the peak by the same percentage. These values assume one temperature through the film's thickness. Near the rim this needs \(d\ll Sa\), that is \(k_f\gg k_{\rm eff}\), and here \(k_f/k_{\rm eff}\) is only 3.6. With the 20 nm thickness resolved, the edge rise of the crystal surface is 26.7 K, the ratio 0.75 and the overestimate about 18 %, while the centre rise changes by less than 0.1 K.

For \(S\to\infty\) the whole disk has one temperature. The corresponding flux can be found with the chord method. Try
\[
q_{\rm in}(s)=\frac{P}{2\pi a\sqrt{a^2-s^2}},
\]
where \(s\) is here the distance from the centre. Its total is
\[
\int_0^a\frac{P\,2\pi s\,ds}{2\pi a\sqrt{a^2-s^2}}
=\frac Pa\left[-\sqrt{a^2-s^2}\right]_0^a=P .
\]
On any chord of half-length \(h\), let \(w\) be the distance from its midpoint. Pythagoras gives \(a^2-s^2=h^2-w^2\), and
\[
\int_{-h}^{h}\frac{dw}{\sqrt{h^2-w^2}}=\pi
\]
for every chord. Summing the chords through an observation point over half a turn gives
\[
T=\frac{1}{2\pi k_{\rm eff}}\,\frac{P}{2\pi a}\int_0^\pi\pi\,d\varphi
=\frac{P}{4ak_{\rm eff}},
\]
independent of position, as required. Relative to the uniform-flux centre rise \(P/(\pi ak_{\rm eff})\) this is \(\pi/4\), or 0.7854. The finite-volume solution with \(S=10^4\) gives 0.7790 at the centre, lower by 0.8 %. This discrepancy indicates the grid's accuracy in a case where the flux diverges at the rim.

### Resistance between metal and crystal

A thermal interface resistance \(R_i\) adds a temperature step \(qR_i\) between the crystal surface and the metal. With a rough value of \(1.0\times10^{-8}\) m² K/W, the step is 6.4 K. If the flux stays uniform, the crystal profile is unchanged and the metal is hotter by this amount at every point. The ratio of metal rises is then
\[
\frac{24.2+6.4}{38.0+6.4}=0.69 .
\]
A thermometer made from the heater metal therefore does not measure the crystal's surface temperature. When film spreading and interface resistance are both present, they must be solved together, because the resistance changes the flux redistribution. The two separate corrections given here should not simply be added. For the example's film and interface, adding the uniform step to the film result gives an edge-to-centre ratio of 0.80 in the metal, whereas solving both together gives 0.85. On the crystal surface the joint solution gives 0.70, compared with 0.76 for the film without interface resistance.

### The c axis in the surface plane

The ratio \(2/\pi\) also changes if the crystal is cut differently. Let the principal conductivities be \(k_1,k_2\) in the surface and \(k_3\) along the normal. With \(x_i=\sqrt{k_i}\,X_i\), the steady equation becomes Laplace's equation in the \(X_i\), and a surface source has \(T=C/R\) with \(R^2=\sum_iX_i^2\). The power crossing a plane below the surface is
\[
p=\iint\left(-k_3\frac{\partial T}{\partial x_3}\right)dx_1dx_2
=\sqrt{k_1k_2k_3}\iint\left(-\frac{\partial T}{\partial X_3}\right)dX_1dX_2 .
\]
The last integral is \(2\pi C\), by the plane integral evaluated in the first half. Thus \(C=p/(2\pi\sqrt{k_1k_2k_3})\). At surface distance \(s\) in direction \(\varphi\) from the first axis, the response per unit power is \(g(\varphi)/s\), with
\[
g(\varphi)=\frac{1}{2\pi\sqrt{k_3}\,\sqrt{k_2\cos^2\varphi+k_1\sin^2\varphi}} .
\]
The cancellation of \(s\) still works, and the centre and the edge point on the first axis have
\[
T_0=qa\int_0^{2\pi}g(\varphi)\,d\varphi,\qquad
T_1=qa\int_{-\pi/2}^{\pi/2}2\cos\varphi\,g(\varphi)\,d\varphi .
\]
For the edge point on the second axis, \(g(\varphi)\) is replaced by \(g(\varphi+\pi/2)\).

With \(k_1=10\) W/(m K) along c and \(k_2=k_3=7\) W/(m K), the edge-to-centre ratio is 0.655 at the ends of the diameter parallel to c and 0.617 at the ends of the perpendicular one. The factor \(\cos\varphi\) favours directions close to the diameter. Parallel to c these are the directions in which \(g\) is largest, which raises the edge temperature; on the other diameter they are those in which it is smallest.

### Finite thickness and heat loss to air

Let the back of the crystal, at depth \(H\gg a\), be held at zero rise. In the isotropic case this is achieved by image sources at depths \(2nH\), for all non-zero integers \(n\), with signs \((-1)^n\). At the heater each contributes as a source at distance \(2|n|H\), so the change is
\[
\Delta T=\frac{P}{2\pi k}\,2\sum_{n=1}^\infty\frac{(-1)^n}{2nH}
=-\frac{P\ln2}{2\pi kH}.
\]
For the crystal with its axis normal to the surface, \(k\) becomes \(\sqrt{k_rk_z}\) and \(H\) becomes \(H\sqrt{k_r/k_z}\). Their product is \(k_rH\), which gives
\[
\Delta T=-\frac{P\ln2}{2\pi k_rH}.
\]
In the example the surface is lowered by 0.016 K. This assumes an ideal heat sink at the back and a crystal much wider than it is thick. A poor thermal contact below the crystal would add a rise that this formula does not contain.

Still air above the crystal can be treated as a second half-space. If the flux divides in proportion to the two conductivities, both half-spaces have the same surface profile, and neither needs a flux outside the disk. All conditions are met, so the rise is multiplied by \(k_{\rm eff}/(k_{\rm eff}+k_{\rm air})\). With a rough \(k_{\rm air}\) of 0.026 W/(m K), the conductivity ratio is 0.0031 and the reduction is about 0.3 %. Convection and radiation are not included in this estimate.

### Validity of diffusion and time to settle

Fourier's law requires the heat carriers to collide over distances much shorter than the heater radius. For carriers of speed \(v\), free path \(\lambda\) and heat capacity \(C_V\) per volume, the energy carried across a plane reflects the temperature a distance \(\lambda\cos\vartheta\) upstream, where \(\vartheta\) is the angle to the normal. The net current is \(-C_Vv\lambda\langle\cos^2\vartheta\rangle\,dT/dx\), and the average over directions is \(1/3\). Hence
\[
\lambda=\frac{3k}{C_Vv}.
\]
The rough values \(C_V=2.9\) MJ/(m³ K) and \(v=6000\) m/s give 1.4 nm, or 0.003 of the radius. This is an underestimate, because \(C_V\) includes optical vibrations that carry little heat. Counting only the acoustic modes, at the same speed, gives about 6 nm, or 0.013 of the radius. Both values support the use of diffusion here, but they do not exclude a contribution from phonons with much longer paths.

A steady formula also needs a sufficiently long pulse. In an isotropic solid with diffusivity \(\alpha=k/C_V\), heat deposited on the surface spreads as a Gaussian, doubled because the surface reflects it. Integrating this Gaussian over the disk gives the contribution to the centre rise from heat deposited a time \(\tau\) earlier:
\[
dT=\frac{q\,d\tau}{C_V\sqrt{\pi\alpha\tau}}\left(1-e^{-a^2/(4\alpha\tau)}\right).
\]
After heating for a time \(t\), the part with \(\tau>t\) is still missing. At late times the bracket is approximately \(a^2/(4\alpha\tau)\), and the missing rise is
\[
\frac{qa^2}{4C_V\alpha\sqrt{\pi\alpha}}\int_t^\infty\tau^{-3/2}d\tau
=\frac{qa^2}{2k\sqrt{\pi\alpha t}} .
\]
Relative to the final value \(qa/k\), the deficit is
\[
\eta=\frac{a}{2\sqrt{\pi\alpha t}}
\quad\Longrightarrow\quad
t=\frac{a^2}{4\pi\alpha\eta^2}.
\]
For the crystal, stretching the depth replaces \(\alpha\) by \(k_r/C_V\). At the centre, a deficit of 1 % is reached after 82 microseconds. The missing rise in kelvins is then nearly the same at the rim, where it amounts to 1.6 % of the smaller final value. The approach is slow because the deficit falls only as \(t^{-1/2}\). During a shorter pulse the steady formula overestimates the centre rise.

### Use for real devices

The example represents a microheater on bulk rutile, with all the heat released in the metal disk. Its material values are rough, and its power and radius are chosen values, not data for a particular device. If the heat comes from a current along the film, the power is high. The Wiedemann–Franz law turns 30 W/(m K) at 300 K into a resistivity of about \(2.4\times10^{-7}\) Ω m, and 0.50 mW in the 20 nm film then needs about \(4\times10^7\) A/cm². Metal films can fail by electromigration at such densities, so the example is not a design for lasting operation. The metal film also breaks the assumption of uniform flux: without interface resistance it moves the edge-to-centre ratio from 0.637 to about 0.76 (0.75 with the film's thickness resolved), and with the example's resistance the ratio on the crystal surface is about 0.70.

An electrode of a resistive-switching cell is a different case. Current that passes from the electrode into the oxide releases heat below the surface, and the flux condition used here no longer describes the source. A cell made from a thin oxide film on other layers breaks the half-space assumption as well, and these numbers should not be transferred to it. If current flows through a narrow filament, heat is released inside the oxide and over a smaller width. The electrode radius is then the wrong length to use, and the disk formula does not give the filament temperature.

The factor \(\pi/2\) may be used to convert a rim reading to a peak when the disk is heated uniformly, the sensor measures the substrate surface exactly at the rim and is much narrower than the radius, the pulse is long, the radius is much larger than the phonon free paths, little heat leaves through electrical leads, the substrate is thick, homogeneous and isotropic in its surface plane, the rise is small compared with the absolute temperature, and \(S\) is small. The last condition is strict: film spreading alone makes the converted peak too high by about 3.5 % at \(S=0.01\), 10 % at \(S=0.05\) and 20 % at the example's \(S=0.14\). These figures are for negligible interface resistance and one temperature through the film's thickness. For a film of 30 W/(m K) with its thickness resolved they are about 3 %, 9.5 % and 18 %; the example's resistance lowers the last one to about 9 % in either treatment. The converted value is the peak of the substrate surface, and the metal above it is hotter by the interface step. When such an error matters, the film equation should be solved with the crystal, and the ideal disk serves as the limit \(S\to0\) that the numerical solution must reproduce. The sensor's position needs similar care: for the bare disk, the edge law of the first half shows that an offset of 2 % of the radius changes the converted peak by about 5 % in either direction. A film without interface resistance makes this one-sided: in the film model with one temperature through the thickness, the example's film gives about \(+0.7\) % for an inward offset and \(-10\) % for an outward one. With the example's resistance the changes are again 5 to 6 %.

## Computed values

```
heater radius: 500 nm
heater power: 0.50 mW
base temperature: 300 K
crystal thickness: 500000 nm
rough conductivity along c: 10.0 W/(m K)
rough conductivity across c: 7.0 W/(m K)
effective conductivity: 8.367 W/(m K)
heat flux: 6.3662e+04 W/cm2
rise at r = 0 nm: 38.05 K
rise at r = 250 nm: 35.54 K
rise at r = 500 nm: 24.22 K
rise at r = 750 nm: 13.54 K
rise at r = 1000 nm: 9.84 K
disk mean rise: 32.29 K
centre rise as k_B T: 3.278 meV
edge rise as k_B T: 2.087 meV
edge/centre, formula: 0.636620
edge/centre, finite-volume solution: 0.6365
centre in units qa/k, finite-volume: 0.9990
disk mean in units qa/k, ring sums: 0.84883
k as 1/T, centre rise: 40.56 K
k as 1/T, edge rise: 25.22 K
k as 1/T, edge/centre: 0.6219
k as 1/T, base 400 K, centre rise: 54.08 K
rough film conductivity: 30 W/(m K)
film thickness: 20 nm
film spreading number: 0.1434
with film, centre rise: 35.58 K
with film, edge rise: 26.85 K
with film, edge/centre: 0.7544
isothermal limit, finite-volume: 0.7790 qa/k
isothermal limit, pi/4: 0.7854 qa/k
rough interface resistance: 1.0e-08 m2 K/W
interface temperature step: 6.37 K
c axis in plane, edge/centre along c: 0.6553
c axis in plane, edge/centre across c: 0.6175
lowering by finite thickness: 0.0158 K
rough air conductivity: 0.026 W/(m K)
air/crystal conductivity ratio: 0.00311
rough heat capacity: 2.9 MJ/(m3 K)
rough sound speed: 6000 m/s
single-value phonon free path: 1.44 nm
free path / heater radius: 0.00289
time to within 1 % at centre: 82.4 microseconds
```
